# Choosing the temperature range for donor fits in a doped monolayer: test program

```python
"""
Result under test: carrier densities n(T) of a doped monolayer determine
delta = N_D - N_A, N_A and E_D if freeze-out is covered. Hot data alone bound
delta more tightly than N_D, but the upper limit on delta and the ranges of
N_A, N_D and E_D then depend on physical walls.
N_D: donors; N_A: fixed compensating charge; E_D: ionisation energy (eV).
Internal density unit: 1e10 cm^-2. Temperatures are in K.
Neutrality: n - delta + (n+N_A) u = 0,
u = g exp(E_D/kT) (exp(n/N_c)-1), N_c = 4 m kT/(2 pi hbar^2).
Noise is Gaussian in ln(n), with standard deviation SIGMA.
"""
import math
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares

KB = sc.k / sc.e
MASS = 0.5
DOS = 4 * MASS * sc.m_e / (2 * math.pi * sc.hbar**2) * sc.e / 1e14
SIGMA = 0.04
CRIT = 3.841
TRUE = np.array([7.0, 3.0, 0.050])       # delta, N_A, E_D
T_FULL = np.linspace(80, 500, 15)
T_HOT = np.linspace(300, 500, 15)
STARTS = ((7.0, 3.0, 0.05), (8.0, 100.0, 0.005))
LOW_START = (7.0, 0.7, 0.058)
INDEX = {"delta": 0, "N_A": 1, "N_D": 1, "E_D": 2}
LIMITS = {"delta": (1.0, 100.0), "N_A": (0.0, 2000.0),
          "N_D": (1.0, 2000.0), "E_D": (0.0, 0.25)}


def model(T, p, g=4.0):
    """Density and its derivatives with respect to delta, N_A, E_D."""
    delta, acceptors, energy = p
    nc = DOS * KB * T
    a = g * np.exp(energy / (KB * T))
    mass_action = nc / a
    b = acceptors + mass_action
    n = 2 * mass_action * delta / (b + np.sqrt(b*b + 4*mass_action*delta))
    for _ in range(50):
        u = a * np.expm1(n / nc)
        slope = 1 + u + (n + acceptors) * (a + u) / nc
        step = (n - delta + (n + acceptors) * u) / slope
        n = n - step
        if np.max(np.abs(step / n)) < 1e-11:
            break
    u = a * np.expm1(n / nc)
    slope = 1 + u + (n + acceptors) * (a + u) / nc
    jac = np.column_stack((1 / slope, -u / slope,
                           -(n + acceptors) * u / (KB * T * slope)))
    return n, jac


def minimise(T, y, start, fixed=None, value=0.0, floor=0.0, g=4.0):
    """Bounded damped Gauss-Newton fit, optionally with one quantity fixed."""
    total = fixed == "N_D"
    low = np.array([0.1, 0.0, floor])
    high = np.array([200.0, 5000.0, 0.3])
    x = np.array(start, float)
    free_base = np.ones(3, bool)
    if fixed is not None:
        x[INDEX[fixed]] = value
        free_base[INDEX[fixed]] = False
    if total:
        high[0] = value
    x = np.clip(x, low, high)

    def evaluate(x):
        p = x.copy()
        if total:
            p[1] = x[1] - x[0]
        n, jac = model(T, p, g)
        residual = (np.log(n) - y) / SIGMA
        jac = jac / n[:, None] / SIGMA
        if total:
            jac[:, 0] -= jac[:, 1]
        return residual @ residual, residual, jac, p

    chi, residual, jac, p = evaluate(x)
    damping = 1e-3
    for _ in range(150):
        grad = jac.T @ residual
        blocked = ((x <= low) & (grad > 0)) | ((x >= high) & (grad < 0))
        free = np.flatnonzero(free_base & ~blocked)
        if len(free) == 0:
            break
        j = jac[:, free]
        h = j.T @ j
        h = h + np.diag(damping * np.diag(h) + 1e-14)
        trial = x.copy()
        trial[free] -= np.linalg.solve(h, grad[free])
        trial = np.clip(trial, low, high)
        new = evaluate(trial)
        if new[0] < chi:
            drop = chi - new[0]
            x = trial
            chi, residual, jac, p = new
            if drop < 1e-7 and damping <= 1e-3:
                break
            damping = max(damping * 0.1, 1e-9)
        else:
            damping *= 10
            if damping > 1e7:
                break
    return chi, p


def solve(T, y, fixed=None, value=0.0, floor=0.0):
    starts = STARTS + (LOW_START,) if T[0] < 250 else STARTS
    fits = [minimise(T, y, s, fixed, value, floor) for s in starts]
    return min(fits, key=lambda item: item[0])


def interval(T, y, name, best, floor=0.0):
    p = best[1]
    centre = p[0] + p[1] if name == "N_D" else p[INDEX[name]]

    def excess(v):
        return solve(T, y, name, v, floor)[0] - best[0] - CRIT

    ends = []
    for edge in LIMITS[name]:
        if excess(edge) <= 0:
            ends.append((edge, True))
        else:
            root = brentq(excess, edge, centre, xtol=1e-5, rtol=1e-4)
            ends.append((root, False))
    return ends


def independent_density(T, p):
    """Solve for the Fermi level instead of the density."""
    delta, acceptors, energy = p
    out = []
    for temp in np.atleast_1d(T):
        kt = KB * temp

        def charge(eta):
            ionised = (delta + acceptors) / (1 + 4*math.exp(eta + energy/kt))
            return DOS*kt*math.log1p(math.exp(eta)) + acceptors - ionised

        eta = brentq(charge, -60, 5, xtol=1e-13, rtol=1e-14)
        out.append(DOS * kt * math.log1p(math.exp(eta)))
    return np.array(out)


# Band filling from direct energy integration.
kt = KB * 300
mu = 0.01
direct = quad(lambda e: DOS / (1 + math.exp((e - mu) / kt)), 0, 1.0,
              epsabs=1e-9, epsrel=1e-10)[0]
assert abs(direct / (DOS*kt*math.log1p(math.exp(mu/kt))) - 1) < 1e-8

# Donor occupation from all configurations of four spin-valley states.
mu = -0.06
partition = 0.0
for config in itertools.product((0, 1), repeat=4):
    k = sum(config)
    energy = -TRUE[2] * k + 1.0 * k * (k - 1) / 2
    partition += math.exp(-(energy - mu * k) / kt)
assert abs((1/partition) * (1 + 4*math.exp((mu+TRUE[2])/kt)) - 1) < 1e-8

# Density and sensitivities against the Fermi-level solver.
n_full, jac_full = model(T_FULL, TRUE)
n_hot, jac_hot = model(T_HOT, TRUE)
assert np.allclose(n_full, independent_density(T_FULL, TRUE), rtol=1e-8)
numeric = []
for i in range(3):
    h = np.zeros(3)
    h[i] = 1e-3 * TRUE[i]
    numeric.append((independent_density(T_FULL, TRUE+h)
                    - independent_density(T_FULL, TRUE-h)) / (2*h[i]))
numeric = np.array(numeric).T
assert np.allclose(jac_full, numeric, rtol=1e-4, atol=1e-8)
assert np.allclose(numeric[:, 1] / numeric[:, 2],
                   KB*T_FULL/(n_full+TRUE[1]), rtol=1e-4)

# Freeze-out and exhaustion limits.
k40 = DOS*KB*40/4 * math.exp(-TRUE[2]/(KB*40))
assert abs(independent_density(40, TRUE)[0]/(k40*TRUE[0]/TRUE[1])-1) < 1e-3
dilute = np.array([0.07, 0.03, TRUE[2]])
k500 = DOS*KB*500/4 * math.exp(-TRUE[2]/(KB*500))
loss = dilute[0] - independent_density(500, dilute)[0]
assert abs(loss/(dilute[0]*(dilute[0]+dilute[1])/k500)-1) < 0.01

# Synthetic data and global fits.
rng = np.random.default_rng(7)
y_full = np.log(n_full) + SIGMA*rng.standard_normal(len(T_FULL))
y_hot = np.log(n_hot) + SIGMA*rng.standard_normal(len(T_HOT))
best_full = solve(T_FULL, y_full)
best_hot = solve(T_HOT, y_hot)

# Check the optimiser using another optimiser and another density solver.
check = least_squares(
    lambda q: (np.log(independent_density(T_FULL, np.exp(q)))-y_full)/SIGMA,
    np.log(TRUE), x_scale="jac")
assert abs(2*check.cost - best_full[0]) < 1e-3
check = least_squares(
    lambda q: (np.log(independent_density(
        T_HOT, [math.exp(q[0]), math.exp(q[1]), 0.02]))-y_hot)/SIGMA,
    np.log([7.5, 30.0]), x_scale="jac")
assert abs(2*check.cost - solve(T_HOT, y_hot, "E_D", 0.02)[0]) < 1e-2

ranges_full = {k: interval(T_FULL, y_full, k, best_full) for k in LIMITS}
ranges_hot = {k: interval(T_HOT, y_hot, k, best_hot) for k in LIMITS}
assert not any(end[1] for ends in ranges_full.values() for end in ends)
width_delta = ranges_hot["delta"][1][0] / ranges_hot["delta"][0][0]
width_donor = ranges_hot["N_D"][1][0] / ranges_hot["N_D"][0][0]
assert width_donor > 2 * width_delta
upper_fit = solve(T_HOT, y_hot, "N_D", ranges_hot["N_D"][1][0])
lower_fit = solve(T_HOT, y_hot, "N_D", ranges_hot["N_D"][0][0])
assert upper_fit[1][2] < 1e-3
best_floor = solve(T_HOT, y_hot, floor=0.02)
upper_floor = interval(T_HOT, y_hot, "N_D", best_floor, 0.02)[1][0]
assert upper_floor < 0.75 * ranges_hot["N_D"][1][0]

# Expected profiles: noise-free data, the same assumed measurement error.
scan = []
for tmin in (300, 250, 200, 150, 100, 80):
    temps = np.linspace(tmin, 500, 15)
    clean = np.log(independent_density(temps, TRUE))
    scan.append((tmin, solve(temps, clean, "E_D", 0.0)[0],
                 solve(temps, clean, "N_A", 0.0)[0]))
assert scan[0][1] < CRIT and scan[0][2] < CRIT
assert scan[-1][1] > CRIT and scan[-1][2] > CRIT
needed_sigma = SIGMA * math.sqrt(scan[0][1] / CRIT)

# A quadratic profile centred on N_A=3 would give equal values at 0 and 6,
# and a value at 0 only four times that at 1.5.
rise = {a: solve(T_FULL, np.log(n_full), "N_A", a)[0]
        for a in (0.0, 1.5, 4.5, 6.0)}
assert rise[0.0] > 1.5 * rise[6.0]
assert rise[0.0] > 8 * rise[1.5]


def curvature_errors(n, jac):
    scaled = jac / n[:, None] / SIGMA
    return np.sqrt(np.diag(np.linalg.inv(scaled.T @ scaled)))


errors_full = curvature_errors(n_full, jac_full)
errors_hot = curvature_errors(n_hot, jac_hot)

# Curvature errors are tested in their domain: one tenth of the noise.
small = []
for _ in range(200):
    y = np.log(n_full) + 0.1*SIGMA*rng.standard_normal(len(T_FULL))
    small.append(minimise(T_FULL, y, TRUE)[1])
small_scatter = np.std(small, axis=0, ddof=1)
assert abs(small_scatter[2]/(0.1*errors_full[2])-1) < 0.25
assert abs(small_scatter[1]/(0.1*errors_full[1])-1) < 0.25

# Repeated experiments at the working noise.
estimates, cover_e, cover_a, open_full_a = [], [], [], []
for _ in range(200):
    y = np.log(n_full) + SIGMA*rng.standard_normal(len(T_FULL))
    fit = min((minimise(T_FULL, y, s) for s in (TRUE, LOW_START)),
              key=lambda item: item[0])
    estimates.append(fit[1])
    cover_e.append(minimise(T_FULL, y, TRUE, "E_D", TRUE[2])[0]-fit[0] < CRIT)
    cover_a.append(minimise(T_FULL, y, TRUE, "N_A", TRUE[1])[0]-fit[0] < CRIT)
    open_full_a.append(minimise(T_FULL, y, TRUE, "N_A", 0.0)[0]-fit[0] < CRIT)
scatter = np.std(estimates, axis=0, ddof=1)
assert abs(np.mean(cover_e)-0.95) < 0.06
assert abs(np.mean(cover_a)-0.95) < 0.06
assert np.mean(open_full_a) < 0.1
open_hot, open_hot_a, cover_hot = [], [], []
for _ in range(80):
    y = np.log(n_hot) + SIGMA*rng.standard_normal(len(T_HOT))
    fit = solve(T_HOT, y)
    open_hot.append(solve(T_HOT, y, "E_D", 0.0)[0]-fit[0] < CRIT)
    open_hot_a.append(solve(T_HOT, y, "N_A", 0.0)[0]-fit[0] < CRIT)
    cover_hot.append(solve(T_HOT, y, "E_D", TRUE[2])[0]-fit[0] < CRIT)
assert np.mean(open_hot) > 0.5
assert np.mean(open_hot_a) > 0.5
assert np.mean(cover_hot) > 0.86

# Neglected effects; the excited-state estimate keeps only the second shell.
g_excited = 4*(1 + 3*np.exp(-(8/9)*TRUE[2]/(KB*T_FULL)))
y_excited = np.log(model(T_FULL, TRUE, g_excited)[0])
bias_excited = solve(T_FULL, y_excited)
bias_g2 = minimise(T_FULL, np.log(n_full), TRUE, g=2.0)
kappa = 23.0
bohr = sc.physical_constants["Bohr radius"][0]*1e9*kappa/MASS
rydberg = sc.physical_constants["Rydberg constant times hc in eV"][0]
hydrogenic = 4*rydberg*MASS/kappa**2
spacing = 1/math.sqrt((TRUE[0]+TRUE[1])*1e10)*1e7
disorder = sc.e/(4*math.pi*sc.epsilon_0*kappa*spacing*1e-9)
q_ratio = 6*0.8/(4*MASS)*math.exp(-0.2/(KB*500))
spin_factor = (1+math.exp(-0.003/(KB*80)))/2
intrinsic = DOS*KB*500*1e10*math.exp(-2.0/(2*KB*500))

print("Densities in 1e10 cm^-2 unless another unit is shown")
print(f"Input N_D={TRUE[0]+TRUE[1]:.1f}, N_A={TRUE[1]:.1f}, "
      f"E_D={1e3*TRUE[2]:.0f} meV")
print(f"Mass={MASS:.1f} m_e, log noise={SIGMA:.3f}, N_c(300 K)={DOS*kt:.1f}")
for label, temps, values in (("Full", T_FULL, y_full), ("Hot", T_HOT, y_hot)):
    for i in range(0, 15, 5):
        print(label, "T[K]:n", " ".join(
            f"{t:.1f}:{math.exp(v):.3f}"
            for t, v in zip(temps[i:i+5], values[i:i+5])))
for label, n, temps in (("Full", n_full, T_FULL), ("Hot", n_hot, T_HOT)):
    neutral = 1-(n+TRUE[1])/(TRUE[0]+TRUE[1])
    ratio = 1e3*KB*temps/(n+TRUE[1])
    print(f"{label} neutral donor fraction, cold/hot end: "
          f"{neutral[0]:.3f}/{neutral[-1]:.3f}")
    print(f"{label} sensitivity ratio, ends: {ratio[0]:.2f}/{ratio[-1]:.2f} "
          "meV per density unit")
for label, fit, ranges in (("Full", best_full, ranges_full),
                           ("Hot", best_hot, ranges_hot)):
    c, p = fit
    print(f"{label} best: delta={p[0]:.2f}, N_A={p[1]:.2f}, "
          f"N_D={p[0]+p[1]:.2f}, E_D={1e3*p[2]:.2f} meV, chi2={c:.2f}")
    for name, ends in ranges.items():
        scale = 1000 if name == "E_D" else 1
        unit = " meV" if name == "E_D" else ""
        text = " to ".join(f"{scale*v:.2f}{'(open)' if wall else ''}"
                           for v, wall in ends)
        print(f"{label} 95% {name}: {text}{unit}")
for label, temps, y, best in (("Full", T_FULL, y_full, best_full),
                              ("Hot", T_HOT, y_hot, best_hot)):
    values = [solve(temps, y, "E_D", e)[0]-best[0]
              for e in (0, .02, .04, .06, .08, .1)]
    assert min(values) > -0.01
    print(label, "dchi2 at E_D=0,20,40,60,80,100 meV:",
          " ".join(f"{v:.2f}" for v in values))
    values = [solve(temps, y, "N_D", d)[0]-best[0]
              for d in (8, 10, 15, 30, 100)]
    assert min(values) > -0.01
    print(label, "dchi2 at N_D=8,10,15,30,100:",
          " ".join(f"{v:.2f}" for v in values))
print(f"Hot N_D lower end: N_A={lower_fit[1][1]:.3f}, "
      f"E_D={1e3*lower_fit[1][2]:.2f} meV")
print(f"Hot N_D upper end: N_A={upper_fit[1][1]:.2f}, "
      f"E_D={1e3*upper_fit[1][2]:.2f} meV")
print(f"Hot N_D upper end if E_D>=20 meV: {upper_floor:.2f}")
for tmin, pe, pa in scan:
    print(f"Noise-free, Tmin={tmin} K: dchi2(E_D=0)={pe:.2f}, "
          f"dchi2(N_A=0)={pa:.2f}")
print(f"Hot log noise needed to exclude E_D=0: {needed_sigma:.4f}")
print("Noise-free full dchi2 at N_A=0,1.5,4.5,6:",
      " ".join(f"{v:.2f}" for v in rise.values()))
for label, err in (("Full", errors_full), ("Hot", errors_hot)):
    print(f"{label} curvature errors: delta={err[0]:.2f}, N_A={err[1]:.2f}, "
          f"E_D={1e3*err[2]:.2f} meV")
print(f"Full repeat scatter, 200 sets: N_A={scatter[1]:.2f}, "
      f"E_D={1e3*scatter[2]:.2f} meV")
print(f"Same at noise {0.1*SIGMA:.3f}: N_A={small_scatter[1]:.3f}, "
      f"E_D={1e3*small_scatter[2]:.3f} meV")
print(f"Coverage: full E_D={np.mean(cover_e):.3f}, "
      f"full N_A={np.mean(cover_a):.3f}, hot E_D={np.mean(cover_hot):.3f}")
print(f"Hot sets (of 80) not excluding E_D=0: {np.mean(open_hot):.3f}")
print(f"Fraction not excluding N_A=0: full={np.mean(open_full_a):.3f}, "
      f"hot={np.mean(open_hot_a):.3f}")
for label, fit in (("Excited-state data", bias_excited),
                   ("Refit with g=2", bias_g2)):
    c, p = fit
    print(f"{label}: N_D={p[0]+p[1]:.2f}, N_A={p[1]:.2f}, "
          f"E_D={1e3*p[2]:.2f} meV, chi2={c:.2f}")
print(f"Rough kappa={kappa:.0f}: 2D hydrogenic E={1e3*hydrogenic:.1f} meV, "
      f"decay length={bohr/2:.2f} nm")
print(f"Donor spacing={spacing:.1f} nm, energy of one charge pair at it={1e3*disorder:.2f} meV")
print(f"Q/K carriers at 500 K (rough 0.2 eV, 0.8 m_e): {q_ratio:.4f}")
print(f"N_c factor at 80 K for rough 3 meV spin splitting: {spin_factor:.3f}")
print(f"Intrinsic density at 500 K, rough 2 eV gap: {intrinsic:.1e} cm^-2; "
      f"max n/N_c={np.max(n_full/(DOS*KB*T_FULL)):.4f}")
print("PASS")
```

Running it gives:

```
Densities in 1e10 cm^-2 unless another unit is shown
Input N_D=10.0, N_A=3.0, E_D=50 meV
Mass=0.5 m_e, log noise=0.040, N_c(300 K)=1079.9
Full T[K]:n 80.0:0.113 110.0:0.829 140.0:1.974 170.0:3.038 200.0:4.003
Full T[K]:n 230.0:4.580 260.0:5.276 290.0:5.932 320.0:5.770 350.0:5.929
Full T[K]:n 380.0:6.348 410.0:6.429 440.0:6.454 470.0:6.260 500.0:6.547
Hot T[K]:n 300.0:5.880 314.3:5.535 328.6:5.838 342.9:5.595 357.1:5.810
Hot T[K]:n 371.4:5.748 385.7:6.190 400.0:5.992 414.3:6.421 428.6:6.436
Hot T[K]:n 442.9:6.386 457.1:5.850 471.4:6.362 485.7:6.516 500.0:6.585
Full neutral donor fraction, cold/hot end: 0.689/0.045
Full sensitivity ratio, ends: 2.21/4.51 meV per density unit
Hot neutral donor fraction, cold/hot end: 0.128/0.045
Hot sensitivity ratio, ends: 2.97/4.51 meV per density unit
Full best: delta=6.96, N_A=1.26, N_D=8.23, E_D=55.58 meV, chi2=4.60
Full 95% delta: 6.76 to 7.19
Full 95% N_A: 0.66 to 6.29
Full 95% N_D: 7.65 to 13.43
Full 95% E_D: 44.84 to 59.40 meV
Hot best: delta=8.50, N_A=134.85, N_D=143.35, E_D=0.00 meV, chi2=11.08
Hot 95% delta: 6.51 to 10.39
Hot 95% N_A: 0.00(open) to 244.59
Hot 95% N_D: 6.51 to 254.98
Hot 95% E_D: 0.00(open) to 70.70 meV
Full dchi2 at E_D=0,20,40,60,80,100 meV: 4104.56 757.17 23.93 5.58 795.26 4993.78
Full dchi2 at N_D=8,10,15,30,100: 0.29 0.99 7.25 73.14 381.87
Hot dchi2 at E_D=0,20,40,60,80,100 meV: -0.00 0.57 1.08 1.44 13.34 79.50
Hot dchi2 at N_D=8,10,15,30,100: 1.40 1.30 1.11 0.74 0.15
Hot N_D lower end: N_A=0.000, E_D=50.24 meV
Hot N_D upper end: N_A=244.59, E_D=0.00 meV
Hot N_D upper end if E_D>=20 meV: 68.73
Noise-free, Tmin=300 K: dchi2(E_D=0)=0.25, dchi2(N_A=0)=0.00
Noise-free, Tmin=250 K: dchi2(E_D=0)=1.61, dchi2(N_A=0)=0.01
Noise-free, Tmin=200 K: dchi2(E_D=0)=10.63, dchi2(N_A=0)=0.01
Noise-free, Tmin=150 K: dchi2(E_D=0)=84.34, dchi2(N_A=0)=0.34
Noise-free, Tmin=100 K: dchi2(E_D=0)=1128.75, dchi2(N_A=0)=32.52
Noise-free, Tmin=80 K: dchi2(E_D=0)=4140.31, dchi2(N_A=0)=165.57
Hot log noise needed to exclude E_D=0: 0.0103
Noise-free full dchi2 at N_A=0,1.5,4.5,6: 165.57 0.37 0.63 2.89
Full curvature errors: delta=0.13, N_A=2.28, E_D=5.12 meV
Hot curvature errors: delta=1.49, N_A=67.83, E_D=174.42 meV
Full repeat scatter, 200 sets: N_A=1.42, E_D=3.41 meV
Same at noise 0.004: N_A=0.251, E_D=0.595 meV
Coverage: full E_D=0.970, full N_A=0.960, hot E_D=1.000
Hot sets (of 80) not excluding E_D=0: 0.988
Fraction not excluding N_A=0: full=0.000, hot=1.000
Excited-state data: N_D=7.75, N_A=1.32, E_D=54.78 meV, chi2=0.77
Refit with g=2: N_D=7.07, N_A=0.39, E_D=66.94 meV, chi2=1.40
Rough kappa=23: 2D hydrogenic E=51.4 meV, decay length=1.22 nm
Donor spacing=31.6 nm, energy of one charge pair at it=1.98 meV
Q/K carriers at 500 K (rough 0.2 eV, 0.8 m_e): 0.0231
N_c factor at 80 K for rough 3 meV spin splitting: 0.824
Intrinsic density at 500 K, rough 2 eV gap: 1.5e+03 cm^-2; max n/N_c=0.0058
PASS
```
